**Adsorption of molecules entering a spherical cavity**

The program tests the adsorbed fraction P = s/[s + f(1−s)], where s is the sticking probability per wall hit and f is the area of the missing mouth cap divided by the area of the full sphere. For f = s = 0.01 the formula gives P = 0.5025 and a mean of 50.25 wall hits. The program asserts that five wall points see the mouth with the same view factor f, using quadrature over the flat opening. It also asserts that three-dimensional ray tracing agrees with the formula within 4.5 standard errors, both at the stated values (0.5042 ± 0.0009) and for a wide mouth with f = 0.3 and s = 0.2 (0.4549 ± 0.0005 against 0.4545). Further assertions cover the mean number of hits without sticking, the mean and spread of the first-hit positions along the mouth axis, and the saturation law, which is compared with numerical integration. The example, a pore of 50 nm radius dosed with trimethylaluminium, uses rough values and an assumed bare-wall sticking probability of 0.01; the dose-averaged capture then falls to 0.28 at 90 % coverage. A smaller sticking probability would lower the capture throughout. In the extreme case of a perfect mirror wall on an exact sphere, P falls to about 0.16 at f = s = 0.01. This value relies on the symmetry of the sphere, so it does not describe mirror-like walls in general; it is computed but not asserted.

## Check in Python

```python
# Result under test: molecules entering a spherical cavity through a round
# mouth eventually adsorb with probability P = s / (s + f (1 - s)).
#   f : area of the removed spherical cap / area of the full sphere
#   s : sticking probability per wall hit (constant, nearly bare wall)
# Ballistic flight, cosine-law re-emission, isotropic gas outside.
# Saturation law: s = s0 (1 - theta), scaled dose tau = J t / sigma,
#   tau = -ln(1 - theta) / s0 + (1 - f) theta / f
#   theta : coverage, J : outside flux, sigma : adsorbed density when full
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

rng = np.random.default_rng(20241)


def adsorbed(f, s):
    return s / (s + f * (1 - s))


def dose(theta, f, s0):
    return -np.log(1 - theta) / s0 + (1 - f) * theta / f


def dot(u, v):
    return np.einsum("ij,ij->i", u, v)


def ray_trace(f, n, mirror=False, max_hits=100000):
    """Wall hits before escape without sticking, and z of the first hits.
    Unit sphere, mouth around +z; molecules still inside at max_hits are
    returned with that number of hits."""
    z_mouth = 1 - 2 * f
    rho = np.sqrt((1 - z_mouth**2) * rng.random(n))
    phi = 2 * np.pi * rng.random(n)
    x = np.column_stack((rho * np.cos(phi), rho * np.sin(phi),
                         np.full(n, z_mouth)))
    sin2 = rng.random(n)
    phi = 2 * np.pi * rng.random(n)
    d = np.column_stack((np.sqrt(sin2) * np.cos(phi),
                         np.sqrt(sin2) * np.sin(phi), -np.sqrt(1 - sin2)))
    b = dot(x, d)
    x = x + (-b + np.sqrt(b * b + 1 - dot(x, x)))[:, None] * d
    first_z = x[:, 2].copy()
    hits = []
    k = 1
    while len(x) and k < max_hits:
        if mirror:
            d = d - 2 * dot(d, x)[:, None] * x
        else:
            # random tangent, then polar angle from the cosine law
            t = np.cross(x, rng.standard_normal(x.shape))
            t /= np.sqrt(dot(t, t))[:, None]
            sin2 = rng.random(len(x))[:, None]
            d = np.sqrt(sin2) * t - np.sqrt(1 - sin2) * x
        x = x - 2 * dot(x, d)[:, None] * d
        x /= np.sqrt(dot(x, x))[:, None]
        out = x[:, 2] > z_mouth
        hits.append(np.full(np.count_nonzero(out), k))
        x, d = x[~out], d[~out]
        k += 1
    hits.append(np.full(len(x), k))
    return np.concatenate(hits), first_z


def mean_and_error(values):
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


def mouth_view_factor(f, polar):
    """Quadrature of cos cos'/(pi r^2) over the flat opening, as seen
    from a wall point at the given polar angle on the unit sphere."""
    z_mouth = 1 - 2 * f
    a = np.sqrt(1 - z_mouth**2)
    node, weight = np.polynomial.legendre.leggauss(80)
    rho = (0.5 * a * (node + 1))[:, None]
    w = (0.5 * a * weight)[:, None] * rho * 2 * np.pi / 400
    phi = (2 * np.pi * np.arange(400) / 400)[None, :]
    p = np.array([np.sin(polar), 0.0, np.cos(polar)])
    dx = rho * np.cos(phi) - p[0]
    dy = rho * np.sin(phi)
    dz = z_mouth - p[2]
    r2 = dx**2 + dy**2 + dz**2
    cos_wall = -(dx * p[0] + dz * p[2]) / np.sqrt(r2)
    cos_mouth = dz / np.sqrt(r2)
    return np.sum(w * cos_wall * cos_mouth / (np.pi * r2))


f, s = 0.01, 0.01
P = adsorbed(f, s)
N_hits = P / s

# Test: every wall point sees the mouth with the same view factor f
angles = np.array([20.0, 45.0, 90.0, 135.0, 180.0])
views = np.array([mouth_view_factor(f, np.radians(q)) for q in angles])
assert np.max(np.abs(views - f)) < 1e-8

# Test: ray tracing at the stated parameters
hits, z1 = ray_trace(f, 100000)
P_mc, P_err = mean_and_error(1 - (1 - s) ** hits)
n_mc, n_err = mean_and_error(hits)
assert abs(P_mc - P) < 4.5 * P_err
assert abs(n_mc - 1 / f) < 4.5 * n_err

# Test: wide mouth, where rival formulas are clearly wrong
fw, sw = 0.3, 0.2
hits_w, z_w = ray_trace(fw, 200000)
Pw_mc, Pw_err = mean_and_error(1 - (1 - sw) ** hits_w)
Pw = adsorbed(fw, sw)
Pw_simple = sw / (sw + fw)
Pw_flat = adsorbed(fw * (1 - fw), sw)
assert abs(Pw_mc - Pw) < 4.5 * Pw_err
assert abs(Pw_mc - Pw_simple) > 10 * Pw_err
assert abs(Pw_mc - Pw_flat) > 10 * Pw_err
# uniform first hits: z is uniform between -1 and 1 - 2 f
z_mean, z_err = mean_and_error(z_w)
assert abs(z_mean + fw) < 4.5 * z_err
q_mean, q_err = mean_and_error((z_w + fw) ** 2)
assert abs(q_mean - (1 - fw) ** 2 / 3) < 4.5 * q_err

# Test: saturation law against integration with P summed hit by hit
k_hit = np.arange(4000)


def coverage_rate(tau, y):
    s_now = s * (1 - y[0])
    return [f * np.sum(s_now * ((1 - s_now) * (1 - f)) ** k_hit)]


for target in (0.5, 0.9):
    sol = solve_ivp(coverage_rate, (0, dose(target, f, s)), [0.0],
                    rtol=1e-9, atol=1e-11)
    assert sol.success and abs(sol.y[0, -1] - target) < 1e-6

# Worked example: trimethylaluminium in a pore (rough values, s assumed)
R_nm, p_torr, T = 50.0, 0.1, 473.0
mass_u, diameter_nm, sigma_nm2 = 72.09, 0.6, 4.0
film_nm = 2.0
kT = const.k * T
p = p_torr * const.torr
m = mass_u * const.atomic_mass
alpha = np.arccos(1 - 2 * f)
a_nm = R_nm * np.sin(alpha)
A_mouth = np.pi * a_nm**2
A_wall = 4 * np.pi * R_nm**2 * (1 - f)
J = p / np.sqrt(2 * np.pi * m * kT) * 1e-18
v_mean = np.sqrt(8 * kT / (np.pi * m))
free_path_um = kT / (np.sqrt(2) * np.pi * (diameter_nm * 1e-9)**2 * p) * 1e6
path_um = (N_hits + 1) * 2 * R_nm * 1e-3
visit_ns = path_um * 1e-6 / v_mean * 1e9

# Neglected effects
hits_m, _ = ray_trace(f, 40000, mirror=True, max_hits=1500)
Pm, Pm_err = mean_and_error(1 - (1 - s) ** hits_m)
a_film, R_film = a_nm - film_nm, R_nm - film_nm
f_film = (1 - np.sqrt(1 - (a_film / R_film) ** 2)) / 2

print(f"Cap area fraction f: {f:.2f}; sticking s: {s:.2f} (no unit)")
print(f"Adsorbed fraction P: {P:.5f}")
print(f"Sticking for P exactly 1/2, f/(1+f): {f / (1 + f):.6f}")
print(f"Mean wall hits with sticking: {N_hits:.2f}")
print(f"Mean wall hits without sticking, 1/f: {1 / f:.1f}")
print(f"Wall flux / outside flux, f N: {f * N_hits:.4f}")
print("-- tests --")
print(f"View factor of mouth, 5 wall points, min: {views.min():.8f}")
print(f"View factor of mouth, 5 wall points, max: {views.max():.8f}")
print(f"Ray tracing, P: {P_mc:.4f} +- {P_err:.4f}")
print(f"Ray tracing, hits without sticking: {n_mc:.2f} +- {n_err:.2f}")
print(f"Wide mouth f={fw}, s={sw}: formula P {Pw:.4f}")
print(f"Wide mouth, ray tracing P: {Pw_mc:.4f} +- {Pw_err:.4f}")
print(f"Wide mouth, rival s/(s+f): {Pw_simple:.4f}")
print(f"Wide mouth, rival with flat-opening area: {Pw_flat:.4f}")
print("-- example: trimethylaluminium, rough values, s assumed --")
print(f"Pore radius: {R_nm:.0f} nm; pressure: {p_torr} Torr; T: {T:.0f} K")
print(f"Molecular mass: {mass_u} u; diameter: {diameter_nm} nm")
print(f"Adsorbed density when full: {sigma_nm2:.1f} per nm2")
print(f"Mouth half-angle: {np.degrees(alpha):.2f} degrees")
print(f"Mouth radius: {a_nm:.2f} nm")
print(f"Flat mouth area: {A_mouth:.1f} nm2; wall area: {A_wall:.0f} nm2")
print(f"Outside flux J: {J:.3e} per nm2 per s")
print(f"Entry rate: {J * A_mouth:.3e} per s")
print(f"Initial adsorption rate: {J * A_mouth * P:.3e} per s")
print(f"Molecules on the full wall: {sigma_nm2 * A_wall:.3e}")
print("-- neglected effects --")
for th in (0.1, 0.5, 0.9):
    tau = dose(th, f, s)
    print(f"Coverage {th}: time {tau * sigma_nm2 / J * 1e3:.3f} ms, "
          f"P now {adsorbed(f, s * (1 - th)):.4f}, "
          f"dose average {th / (f * tau):.4f}")
for s_alt in (s / 3, 3 * s):
    print(f"P for sticking {s_alt:.4f}: {adsorbed(f, s_alt):.4f}")
print(f"P with mirror reflection: {Pm:.4f} +- {Pm_err:.4f}")
print(f"Film {film_nm:.0f} nm: mouth radius {a_film:.2f} nm, "
      f"f {f_film:.5f}, P {adsorbed(f_film, s):.4f}")
print(f"Mean free path at outside density: {free_path_um:.0f} um")
print(f"Bare-wall upper bound, mean path per visit: {path_um:.2f} um")
print(f"Bare-wall upper bound, gas collisions per visit: {path_um / free_path_um:.4f}")
print(f"Mean thermal speed: {v_mean:.0f} m/s")
print(f"Bare-wall upper bound, mean flight time per visit: {visit_ns:.1f} ns")
print("PASS")
```

Printed output:

```
Cap area fraction f: 0.01; sticking s: 0.01 (no unit)
Adsorbed fraction P: 0.50251
Sticking for P exactly 1/2, f/(1+f): 0.009901
Mean wall hits with sticking: 50.25
Mean wall hits without sticking, 1/f: 100.0
Wall flux / outside flux, f N: 0.5025
-- tests --
View factor of mouth, 5 wall points, min: 0.01000000
View factor of mouth, 5 wall points, max: 0.01000000
Ray tracing, P: 0.5042 +- 0.0009
Ray tracing, hits without sticking: 100.50 +- 0.31
Wide mouth f=0.3, s=0.2: formula P 0.4545
Wide mouth, ray tracing P: 0.4549 +- 0.0005
Wide mouth, rival s/(s+f): 0.4000
Wide mouth, rival with flat-opening area: 0.5435
-- example: trimethylaluminium, rough values, s assumed --
Pore radius: 50 nm; pressure: 0.1 Torr; T: 473 K
Molecular mass: 72.09 u; diameter: 0.6 nm
Adsorbed density when full: 4.0 per nm2
Mouth half-angle: 11.48 degrees
Mouth radius: 9.95 nm
Flat mouth area: 311.0 nm2; wall area: 31102 nm2
Outside flux J: 1.902e+05 per nm2 per s
Entry rate: 5.916e+07 per s
Initial adsorption rate: 2.973e+07 per s
Molecules on the full wall: 1.244e+05
-- neglected effects --
Coverage 0.1: time 0.430 ms, P now 0.4759, dose average 0.4893
Coverage 0.5: time 2.498 ms, P now 0.3344, dose average 0.4208
Coverage 0.9: time 6.715 ms, P now 0.0910, dose average 0.2818
P for sticking 0.0033: 0.2506
P for sticking 0.0300: 0.7557
P with mirror reflection: 0.1586 +- 0.0006
Film 2 nm: mouth radius 7.95 nm, f 0.00691, P 0.5940
Mean free path at outside density: 306 um
Bare-wall upper bound, mean path per visit: 5.13 um
Bare-wall upper bound, gas collisions per visit: 0.0167
Mean thermal speed: 373 m/s
Bare-wall upper bound, mean flight time per visit: 13.8 ns
PASS
```
